**Stopping time and path of an ion under linear friction and a constant force**

An ion of mass $m$ and initial speed $v_0$ under friction $\gamma v$ alone never stops, but its path tends to $v_0\tau$ with $\tau=m/\gamma$. With an added constant force $F>0$ and $u=F/\gamma$, it stops at $T=\tau\ln(1+v_0/u)$ after the path $R=v_0\tau-uT$. The program integrates Newton's law numerically and asserts that the speeds, stopping times and paths agree with these formulas, also for very weak $F$ and very weak friction. It asserts how the time and path costs of successive hundredfold slowings scale for forces proportional to $v^p$, with four values of $p$. It also compares the mean-depth formula with a random walk of directions that uses elastic collision kinematics. For round parameters in the regime of 100 keV boron in silicon, the output shows a stopping time of 1.2 ps, a path of 598 nm and a mean depth of 398 nm. Further lines give the time and path with ZBL nuclear stopping down to 10 eV and with stronger friction, an upper estimate of the path spread, and the time to reach thermal energy under friction alone.

## Verification by program

```python
"""
Result under test: an ion with resisting force gamma*v never stops but covers
only v0*tau, tau = m/gamma. With an added constant force F > 0 it stops at
  T = tau*ln(1 + v0/u),  path R = tau*(v0 - u*ln(1 + v0/u)),  u = F/gamma.
Symbols: m mass, v speed, v0 initial speed, E0 initial energy, s path length.
Working units: nm, fs, eV; mass in eV fs^2/nm^2; force in eV/nm.
Example regime: boron into silicon, round model parameters.
ZBL: universal nuclear stopping formula. LS: Lindhard-Scharff friction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

# ---------- input parameters ----------
E0 = 100e3                       # eV
M_ION, M_TARGET = 11.0, 28.0     # atomic mass units, rounded
Z_ION, Z_TARGET = 5, 14
DENSITY = 50.0                   # atoms per nm^3, rounded silicon value
FRICTION_AT_E0 = 200.0           # eV/nm
F = 50.0                         # eV/nm

mass = M_ION * const.atomic_mass / (const.e * 1e-12)
v0 = np.sqrt(2 * E0 / mass)
gamma = FRICTION_AT_E0 / v0
tau = mass / gamma
u = F / gamma


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def level_event(index, level, terminal):
    def event(t, y):
        return y[index] - level
    event.terminal = terminal
    event.direction = -1
    return event


def stop_formula(fric, force):
    speed = force / fric
    log_term = np.log1p(v0 / speed)
    t_fric = mass / fric
    return t_fric * log_term, t_fric * (v0 - speed * log_term)


def newton(fric, force, t_end, events=None, t_eval=None):
    def rhs(t, y):
        return [y[1], -(fric * y[1] + force) / mass]
    return solve_ivp(rhs, (0, t_end), [0.0, v0], method="DOP853",
                     rtol=1e-10, atol=1e-12, events=events, t_eval=t_eval)


# ---------- friction alone ----------
sample_times = np.array([1000.0, 2000.0, 5000.0, 10000.0])
free = newton(gamma, 0.0, 10000.0, t_eval=sample_times)
assert np.all(free.y[1] > 0)
assert np.allclose(free.y[1], v0 * np.exp(-sample_times / tau), rtol=1e-6)
assert np.allclose(v0 * tau - free.y[0], tau * free.y[1], rtol=1e-4)

halvings = [level_event(1, v0 / 2**k, False) for k in range(1, 5)]
run = newton(gamma, 0.0, 5 * tau, events=halvings)
half_t = np.array([0.0] + [t[0] for t in run.t_events])
half_s = np.array([0.0] + [y[0][0] for y in run.y_events])
assert np.allclose(np.diff(half_t), tau * np.log(2), rtol=1e-6)
assert np.allclose(np.diff(half_s)[1:] / np.diff(half_s)[:-1], 0.5, rtol=1e-6)

# ---------- constant force added ----------
T, R = stop_formula(gamma, F)
run = newton(gamma, F, 2 * mass * v0 / F,
             events=[level_event(1, u, False), level_event(1, 0.0, True)])
t_cross, s_cross = run.t_events[0][0], run.y_events[0][0][0]
t_stop, s_stop = run.t_events[1][0], run.y_events[1][0][0]
assert close(t_stop, T, 1e-7) and close(s_stop, R, 1e-7)
last_t, last_s = tau * np.log(2), tau * u * (1 - np.log(2))
assert close(t_stop - t_cross, last_t, 1e-6)
assert close(s_stop - s_cross, last_s, 1e-6)
middle = newton(gamma, F, 0.8 * T, t_eval=[0.3 * T, 0.8 * T])
assert np.allclose(middle.y[1], (v0 + u) * np.exp(-middle.t / tau) - u,
                   rtol=1e-7)

scan = []
for force in [50.0, 5.0, 0.5, 0.05, 0.005]:
    run = newton(gamma, force, 2 * mass * v0 / force,
                 events=[level_event(1, 0.0, True)])
    t_num, s_num = run.t_events[0][0], run.y_events[0][0][0]
    t_for, s_for = stop_formula(gamma, force)
    assert close(t_num, t_for, 1e-5) and close(s_num, s_for, 1e-6)
    assert t_num < mass * v0 / force
    scan.append((force, t_num, s_num))
assert close(scan[-1][1] - scan[-2][1], tau * np.log(10), 1e-3)
assert close(scan[-1][2], v0 * tau, 1e-3)

run = newton(gamma * 1e-6, F, 2 * mass * v0 / F,
             events=[level_event(1, 0.0, True)])
assert close(run.t_events[0][0], mass * v0 / F, 1e-5)
assert close(run.y_events[0][0][0], E0 / F, 1e-5)

# ---------- force proportional to v**p: which costs converge ----------
power_rows = []
for p in [0.5, 1.0, 1.5, 2.0]:
    def power_rhs(t, y, p=p):
        return [y[1], -max(y[1], 0.0)**p]
    marks = [level_event(1, 1e-2, False), level_event(1, 1e-4, False),
             level_event(1, 1e-6, True)]
    run = solve_ivp(power_rhs, (0, 1e7), [0.0, 1.0], method="DOP853",
                    rtol=1e-10, atol=1e-14, events=marks)
    tt = np.array([t[0] for t in run.t_events])
    ss = np.array([y[0][0] for y in run.y_events])
    t_ratio = (tt[2] - tt[1]) / (tt[1] - tt[0])
    s_ratio = (ss[2] - ss[1]) / (ss[1] - ss[0])
    # successive costs of a hundredfold slowing form geometric series
    assert close(t_ratio, 100**(p - 1), 0.02)
    assert close(s_ratio, 100**(p - 2), 0.02)
    power_rows.append((p, t_ratio, s_ratio))

# ---------- published stopping estimates ----------
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
bohr = const.value("Bohr radius") * 1e9                    # nm
v_bohr = const.alpha * const.c * 1e-6                      # nm/fs
ls_force = (DENSITY * 8 * np.pi * e2 * bohr * Z_ION**(7 / 6) * Z_TARGET
            / (Z_ION**(2 / 3) + Z_TARGET**(2 / 3))**1.5 * v0 / v_bohr)
screen = 0.8854 * bohr / (Z_ION**0.23 + Z_TARGET**0.23)
mass_sum = M_ION + M_TARGET


def zbl_force(energy):
    eps = screen * M_TARGET * energy / (Z_ION * Z_TARGET * e2 * mass_sum)
    reduced = np.log1p(1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
    return (DENSITY * 4 * np.pi * screen * Z_ION * Z_TARGET * e2
            * M_ION / mass_sum * reduced)


def slowing_cost(e_high, e_low, nuclear, power):
    """Integral of m v**power dv / force: power 0 time, power 1 path."""
    def integrand(log_v):
        v = np.exp(log_v)
        return mass * v**(power + 1) / (gamma * v + nuclear(mass * v * v / 2))
    a, b = (0.5 * np.log(2 * e / mass) for e in (e_low, e_high))
    return quad(integrand, a, b, epsabs=0, epsrel=1e-9, limit=300)[0]


E_CUT = 10.0                                               # eV
zbl_path = slowing_cost(E0, E_CUT, zbl_force, 1)
zbl_time = slowing_cost(E0, E_CUT, zbl_force, 0)
const_time = slowing_cost(E0, E_CUT, lambda e: F, 0)
v_cut = np.sqrt(2 * E_CUT / mass)
assert close(const_time, T - tau * np.log1p(v_cut / u), 1e-7)
# literal zero-energy limit of ZBL: each energy decade takes as long as
# under friction alone, tau*ln(10)/2
decade_time = slowing_cost(1e-30, 1e-31, zbl_force, 0)
assert close(decade_time, tau * np.log(10) / 2, 1e-3)
zbl_power = 2 * np.log(zbl_force(1e-30) / zbl_force(1e-31)) / np.log(10)
assert zbl_power > 1

# ---------- deflection: from path length to mean depth ----------
mu = M_TARGET / M_ION
theta = np.linspace(0.01, np.pi, 400)                     # centre-of-mass angle
vx = (M_ION + M_TARGET * np.cos(theta)) / mass_sum
vy = M_TARGET * np.sin(theta) / mass_sum
loss = 1 - vx**2 - vy**2                                  # energy fraction lost
bend = 1 - vx / np.hypot(vx, vy)                          # 1 - cos(lab angle)
assert close(bend[0], mu * loss[0] / 2, 1e-3)
assert np.all(bend >= mu * loss / 2 - 1e-12)              # soft rule is a floor


def mean_cosine(v):
    return (v * (v0 + u) / (v0 * (v + u)))**mu


depth = quad(lambda v: tau * v / (v + u) * mean_cosine(v), 0, v0)[0]

# random walk of directions, with exact collision kinematics in each soft step
rng = np.random.default_rng(7)
cz = np.ones(20000)
energy, step, walk_depth = E0, 1.0, 0.0                    # eV, nm, nm
while True:
    total = gamma * np.sqrt(2 * energy / mass) + F
    if energy - total * step < 500.0:
        break
    mid = energy - total * step / 2
    x = F * step / mid
    cos_phi = (1 - (1 + mu) * x / 2) / np.sqrt(1 - x)
    sin_phi = np.sqrt(1 - cos_phi**2)
    walk_depth += 0.5 * step * cz.mean()
    azimuth = rng.uniform(0, 2 * np.pi, cz.size)
    cz = (cz * cos_phi + np.sqrt(np.maximum(0, 1 - cz**2))
          * sin_phi * np.cos(azimuth))
    cz = np.clip(cz, -1, 1)
    walk_depth += 0.5 * step * cz.mean()
    energy -= step * (gamma * np.sqrt(2 * mid / mass) + F)
# sampling noise and finite steps justify a three percent tolerance
assert close(walk_depth, depth, 0.03)

# ---------- other neglected effects ----------
strong_time, strong_path = stop_formula(1.5 * gamma, F)
bohr_rate = (4 * np.pi * DENSITY * (Z_ION * Z_TARGET * e2)**2
             * (M_ION / mass_sum)**2)                      # eV^2/nm
spread = np.sqrt(quad(lambda v: bohr_rate * mass * v / (gamma * v + F)**3,
                      0, v0)[0])
E_thermal = 1.5 * const.k * 300 / const.e
v_thermal = np.sqrt(2 * E_thermal / mass)
thermal_time = tau * np.log(v0 / v_thermal)

# ---------- printed numbers ----------
print(f"initial energy: {E0/1e3:.0f} keV; ion mass: {M_ION:.0f} u")
print(f"target mass: {M_TARGET:.0f} u; density: {DENSITY:.0f} atoms/nm^3")
print(f"friction force at initial energy: {FRICTION_AT_E0:.0f} eV/nm")
print(f"constant force F: {F:.0f} eV/nm")
print(f"LS friction force at initial energy: {ls_force:.0f} eV/nm")
for e in [100e3, 10e3, 1e3, 10.0]:
    print(f"ZBL nuclear force at {e/1e3:g} keV: {zbl_force(e):.1f} eV/nm")
print(f"initial speed v0: {v0:.4f} nm/fs")
print(f"friction time tau: {tau:.1f} fs")
print(f"crossover speed u: {u:.4f} nm/fs; u/v0: {u/v0:.3f}")
print(f"energy at speed u: {mass*u*u/2e3:.2f} keV")
print(f"friction only, limiting path: {v0*tau:.1f} nm")
print(f"friction only, time per halving: {tau*np.log(2):.1f} fs")
for k in range(4):
    print(f"halving {k+1}: distance covered {np.diff(half_s)[k]:.1f} nm")
for t, s, v in zip(sample_times, free.y[0], free.y[1]):
    print(f"friction only, t={t/1e3:.0f} ps: s={s:.3f} nm, v={v:.2e} nm/fs")
print(f"with F, stopping time: {T:.1f} fs = {T/1e3:.3f} ps")
print(f"with F, path length: {R:.1f} nm")
print(f"energy share taken by F: {100*F*R/E0:.1f} %")
print(f"last stage below u: {last_t:.1f} fs, {last_s:.1f} nm")
print(f"F only: time {mass*v0/F:.1f} fs, path {E0/F:.1f} nm")
for force, t, s in scan:
    print(f"F={force:g} eV/nm: time {t:.1f} fs, path {s:.2f} nm")
print(f"time added per tenfold cut of F, weak-F limit: {tau*np.log(10):.1f} fs")
for p, a, b in power_rows:
    print(f"force v^{p:g}: next/previous time {a:.3g}, path {b:.3g}")
print(f"mean depth with deflection: {depth:.1f} nm")
print(f"random-walk depth, to 0.5 keV: {walk_depth:.1f} nm")
print(f"ZBL plus friction to 10 eV: {zbl_time:.1f} fs, {zbl_path:.1f} nm")
print(f"constant F plus friction to 10 eV: {const_time:.1f} fs")
print(f"ZBL power of v in the zero-energy limit: {zbl_power:.3f}")
print(f"ZBL literal limit, time per energy decade: {decade_time:.1f} fs")
print(f"friction 50% stronger: {strong_time:.1f} fs, {strong_path:.1f} nm")
print(f"path spread, Bohr upper estimate: {spread:.1f} nm")
print(f"thermal energy at 300 K: {E_thermal:.4f} eV")
print(f"friction only, time to thermal energy: {thermal_time/1e3:.2f} ps")
print(f"friction only, path left there: {tau*v_thermal:.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
initial energy: 100 keV; ion mass: 11 u
target mass: 28 u; density: 50 atoms/nm^3
friction force at initial energy: 200 eV/nm
constant force F: 50 eV/nm
LS friction force at initial energy: 206 eV/nm
ZBL nuclear force at 100 keV: 29.8 eV/nm
ZBL nuclear force at 10 keV: 79.8 eV/nm
ZBL nuclear force at 1 keV: 81.0 eV/nm
ZBL nuclear force at 0.01 keV: 14.3 eV/nm
initial speed v0: 1.3245 nm/fs
friction time tau: 755.0 fs
crossover speed u: 0.3311 nm/fs; u/v0: 0.250
energy at speed u: 6.25 keV
friction only, limiting path: 1000.0 nm
friction only, time per halving: 523.3 fs
halving 1: distance covered 500.0 nm
halving 2: distance covered 250.0 nm
halving 3: distance covered 125.0 nm
halving 4: distance covered 62.5 nm
friction only, t=1 ps: s=734.062 nm, v=3.52e-01 nm/fs
friction only, t=2 ps: s=929.277 nm, v=9.37e-02 nm/fs
friction only, t=5 ps: s=998.670 nm, v=1.76e-03 nm/fs
friction only, t=10 ps: s=999.998 nm, v=2.34e-06 nm/fs
with F, stopping time: 1215.1 fs = 1.215 ps
with F, path length: 597.6 nm
energy share taken by F: 29.9 %
last stage below u: 523.3 fs, 76.7 nm
F only: time 3020.0 fs, path 2000.0 nm
F=50 eV/nm: time 1215.1 fs, path 597.64 nm
F=5 eV/nm: time 2803.8 fs, path 907.16 nm
F=0.5 eV/nm: time 4525.5 fs, path 985.02 nm
F=0.05 eV/nm: time 6262.3 fs, path 997.93 nm
F=0.005 eV/nm: time 8000.5 fs, path 999.74 nm
time added per tenfold cut of F, weak-F limit: 1738.5 fs
force v^0.5: next/previous time 0.1, path 0.001
force v^1: next/previous time 1, path 0.01
force v^1.5: next/previous time 10, path 0.1
force v^2: next/previous time 100, path 1
mean depth with deflection: 398.0 nm
random-walk depth, to 0.5 keV: 398.4 nm
ZBL plus friction to 10 eV: 1080.8 fs, 567.2 nm
constant F plus friction to 10 eV: 1185.5 fs
ZBL power of v in the zero-energy limit: 1.575
ZBL literal limit, time per energy decade: 869.2 fs
friction 50% stronger: 979.4 fs, 450.5 nm
path spread, Bohr upper estimate: 127.5 nm
thermal energy at 300 K: 0.0388 eV
friction only, time to thermal energy: 5.57 ps
friction only, path left there: 0.62 nm
finished without a failed check
```
